# Edge growth speeds from the shape of a truncated triangular island

## Question

I am working on an exercise about monolayer MoS₂ islands grown from the vapour on an oxide. An island is a triangle with its three corners cut off, so it has six straight edges. Long and short edges alternate, and each short edge is one quarter as long as a long one. The exercise says to assume steady, self-similar growth from a point and to infer that the normal growth velocities of the two kinds of edge have the ratio 1.5.

I can't get that number. If everything grows in proportion to time, the edge lengths should be in the ratio of the growth rates, which gives 4. I also don't see which edges are supposed to be the faster ones. My guess was the long edges, since they have grown more.

How does 1.5 come out, and how far could I trust it for a real island, say with long edges of 20 µm and short edges of 5 µm after 10 minutes of growth?

## Answer

The ratio 4 compares the rates at which the edges get longer. The normal velocity of an edge is something else: it is the speed at which the edge line moves outward, perpendicular to itself. How fast an edge gets longer or shorter depends on its own normal velocity and on those of its two neighbours, so the two kinds of rate have to be connected by geometry. The outcome is that the short edges are the fast ones.

### What is assumed

Let $L$ be the length of a long edge, $s$ that of a short edge, and $r=s/L$. The normal speeds are $v_L$ for long edges and $v_s$ for short edges, and the wanted ratio is $q=v_s/v_L$. I assume that

- all interior angles are 120°, as for a triangle with 60° corners cut parallel to the opposite sides;
- the three long edges share one speed and the three short edges share another, both constant in time;
- the nucleus was negligibly small;
- the island has not touched a neighbour, and no other edge orientation is slow enough to show up.

Let $h_i$ be the perpendicular distance from the nucleus to the line of edge $i$. An edge that starts at the nucleus and moves at constant normal speed has

$$h_i=v_i t .$$

All six distances are proportional to $t$, so the outline is magnified without changing shape. This is the meaning of self-similar growth here. It also gives

$$\frac{h_s}{h_L}=\frac{v_s}{v_L}=q .$$

The task is now to find the ratio of two distances from the ratio of two lengths. Because the three long edges have equal speeds, the nucleus is equally far from all three, which places it at the centre of the island.

### Length of an edge from the distances

Take edge $i$ with outward unit normal $\mathbf n_i$ and unit vector $\mathbf t_i$ along the edge, counterclockwise. A point on its line is

$$\mathbf x=h_i\mathbf n_i+u\,\mathbf t_i ,$$

where $u$ is the position along the line. An interior angle of 120° means that the normal turns by 60° from one edge to the next. The next normal is therefore

$$\mathbf n_{i+1}=\tfrac12\mathbf n_i+\tfrac{\sqrt3}{2}\mathbf t_i .$$

The corner between the two edges also lies on the next line, so $\mathbf n_{i+1}\cdot\mathbf x=h_{i+1}$:

$$\tfrac12h_i+\tfrac{\sqrt3}{2}u_+=h_{i+1}
\quad\Rightarrow\quad
u_+=\frac{2h_{i+1}-h_i}{\sqrt3}.$$

For the previous edge the sign of the $\mathbf t_i$ term is reversed:

$$\tfrac12h_i-\tfrac{\sqrt3}{2}u_-=h_{i-1}
\quad\Rightarrow\quad
u_-=-\frac{2h_{i-1}-h_i}{\sqrt3}.$$

The edge length is the difference of the two positions:

$$\ell_i=u_+-u_-=\frac{2}{\sqrt3}\left(h_{i-1}+h_{i+1}-h_i\right). \tag{1}$$

The signs carry the physics. If the neighbours move outward, edge $i$ gets longer. If edge $i$ itself moves outward, it gets shorter, because it advances into the narrowing space between its neighbours. A fast edge therefore tends to be short.

### The velocity ratio

Each long edge has two short neighbours, and each short edge has two long ones. Equation (1) becomes

$$L=\frac{2}{\sqrt3}(2h_s-h_L),\qquad s=\frac{2}{\sqrt3}(2h_L-h_s). \tag{2}$$

To remove $h_s$, add twice the second equation to the first:

$$L+2s=\frac{2}{\sqrt3}\left(2h_s-h_L+4h_L-2h_s\right)=2\sqrt3\,h_L .$$

To remove $h_L$, add the second equation to twice the first:

$$2L+s=\frac{2}{\sqrt3}\left(4h_s-2h_L+2h_L-h_s\right)=2\sqrt3\,h_s .$$

Hence

$$h_L=\frac{L+2s}{2\sqrt3},\qquad h_s=\frac{2L+s}{2\sqrt3}, \tag{3}$$

and division, followed by dividing numerator and denominator by $L$, gives

$$q=\frac{v_s}{v_L}=\frac{2L+s}{L+2s}=\frac{2+r}{1+2r}. \tag{4}$$

For $r=1/4$,

$$q=\frac{2.25}{1.5}=1.5 .$$

You can see the same distances by restoring the missing corners. Each cut removed an equilateral triangle of side $s$, so the full triangle has side $L+2s$. The distance from its centre to a side is $(L+2s)/(2\sqrt3)$, which is $h_L$. The distance from the centre to a sharp corner is twice that. Subtracting the height $\sqrt3s/2$ of the removed triangle leaves

$$h_s=\frac{L+2s}{\sqrt3}-\frac{\sqrt3\,s}{2}=\frac{2L+4s-3s}{2\sqrt3}=\frac{2L+s}{2\sqrt3}.$$

### Limits of the formula

For $r=1$ the island is a regular hexagon and $q=1$: equal edges mean equal speeds. As $r\to0$ the short edges shrink to points, the island becomes a full triangle, and $q\to2$.

Equation (2) shows what happens beyond that limit. A positive $s$ requires $h_s<2h_L$, and a positive $L$ requires $h_s>h_L/2$. Both kinds of edge are present only for

$$\tfrac12<q<2 .$$

If $q>2$, the fast edge lines lie outside the corners of the triangle and leave no trace in the outline. A full triangle therefore tells you that $q\ge2$, but not the value of $q$. In an image this holds only to the resolution: an unresolved short edge of 0.2 µm on a 30 µm triangle corresponds to $q=1.98$. Your truncated island is more informative, because its short edges are still visible.

### Numbers for your island

With $L=20$ µm and $s=5$ µm, equation (3) gives

$$h_L=\frac{20+10}{2\sqrt3}=8.66\ \text{µm},\qquad
h_s=\frac{40+5}{2\sqrt3}=12.99\ \text{µm}.$$

Ten minutes are 600 s, so

$$v_L=\frac{8660\ \text{nm}}{600\ \text{s}}=14.4\ \text{nm/s},\qquad
v_s=\frac{12\,990\ \text{nm}}{600\ \text{s}}=21.7\ \text{nm/s}.$$

The ratio needs no clock, but the two speeds do. If the island nucleated some minutes after the start of the run, its growth time was shorter and both speeds were higher by the same factor.

### Could another edge orientation have been hidden?

The derivation uses six edge lines. An edge of another orientation would cut off a corner if it were slow enough. Consider the orientation halfway between a long and a short edge. The sum of their unit normals has length $2\cos30^\circ=\sqrt3$, so the halfway normal is $\mathbf m=(\mathbf n_L+\mathbf n_s)/\sqrt3$. The corner $\mathbf c$ lies on both edge lines, which means $\mathbf n_L\cdot\mathbf c=h_L$ and $\mathbf n_s\cdot\mathbf c=h_s$. Its distance from the nucleus, measured along $\mathbf m$, is

$$\mathbf m\cdot\mathbf c=\frac{h_L+h_s}{\sqrt3}.$$

A halfway edge that is at least this far out does not cut the corner. Dividing by $t$ gives the condition

$$v_{\text{half}}\ge\frac{v_L+v_s}{\sqrt3}=20.8\ \text{nm/s}$$

for your island. In MoS₂ the six visible edges would normally be zigzag edges, and the halfway orientation is then armchair. Sharp corners thus put a lower bound on the armchair speed; they do not give its value.

### What if the three long edges were not equally fast?

The outline does not show where the nucleus was. Suppose it was displaced from the centre by a vector $\mathbf d$. The distances measured from it are

$$h_i'=h_i-\mathbf n_i\cdot\mathbf d ,$$

while the outline is unchanged. For a displacement of 1 µm straight toward one long edge, that edge has travelled 1 µm less. The other two long edges have normals at 120° to $\mathbf d$ and have travelled 0.5 µm more. The three long-edge speeds would be 12.8, 15.3 and 15.3 nm/s. The symmetric outline alone cannot exclude this; the assumption of equal speeds does.

The mean is still 14.4 nm/s. The three long-edge normals are 120° apart and add up to zero, so the terms $\mathbf n_i\cdot\mathbf d$ cancel in the sum. The same holds for the short edges. The ratio of the mean speeds is thus 1.5 wherever the nucleus was inside the island.

This extends to outlines with unequal edges. Add equation (1) over the three long edges. Every short edge is a neighbour of two long ones, so

$$\sum_{\text{long}}\ell_i=\frac{2}{\sqrt3}\Big(2\sum_{\text{short}}h_i-\sum_{\text{long}}h_i\Big),$$

and the corresponding equation holds with long and short exchanged. These have the form of equation (2), with sums in place of single values. You can therefore put

$$r=\frac{\text{sum of the three short lengths}}{\text{sum of the three long lengths}}$$

into equation (4) and obtain the ratio of the mean speeds, provided that all six edges exist and each speed is constant. For example, long-edge distances of 8.0, 9.0 and 8.5 µm with short-edge distances of 13.0, 12.5 and 13.4 µm give $r=0.231$ and $q=1.525$. The latter is also the ratio of the mean distances, $12.97/8.50$ to rounding.

### How far to trust 1.5

**Reading the lengths.** Differentiating equation (4) gives

$$\frac{dq}{dr}=\frac{(1+2r)-2(2+r)}{(1+2r)^2}=-\frac{3}{(1+2r)^2},$$

which is $-1.33$ at $r=1/4$. If each length may be wrong by 0.2 µm, the extreme cases are $r=5.2/19.8$ and $r=4.8/20.2$. They give $q=1.483$ and $q=1.517$, about 1% either side of 1.5.

**A seed of finite size.** Suppose growth began from a regular hexagonal seed whose edges were already $h_0$ from its centre. Then $h_i=h_0+v_it$, and the true speed ratio is

$$q_{\text{true}}=\frac{h_s-h_0}{h_L-h_0}.$$

With $h_0=0.3$ µm this is $12.69/8.36=1.518$. The point formula is low by 0.018, because the seed adds the same length to both distances and pulls their ratio toward 1. To see how the error changes with size, write $h_s=h_0+q_{\text{true}}(h_L-h_0)$ and divide by $h_L$:

$$q_{\text{true}}-\frac{h_s}{h_L}=(q_{\text{true}}-1)\frac{h_0}{h_L}.$$

The error falls inversely with island size. At the same speeds, after ten times the growth time, it would be 0.002. The sign and size of the error depend on the shape of the seed. A triangular seed with its sides 0.3 µm from its centre has its corners 0.6 µm out. It gives $12.39/8.36=1.482$ if its sides are of the long kind and $12.69/8.06=1.574$ if they are of the short kind.

**Speeds that change during the run.** As long as edge $i$ is present throughout the run, $h_i=\int v_i\,dt$. If both speeds rise and fall by a common factor, that factor cancels and $q$ is unaffected. The shape is then still preserved, although the size is no longer proportional to time. If the ratio itself changes, the outline gives

$$\frac{h_s}{h_L}=\frac{\int v_s\,dt}{\int v_L\,dt},$$

the ratio of the time-averaged speeds, provided that neither kind of edge disappeared on the way. If the ratio exceeds 2 for long enough, the short edges vanish; if it falls below 2 again they restart from the sharp corners, and the outline no longer records their earlier speed. For example, at constant $v_L$, a ratio of 3 in the first half of the run and 1 in the second half ends with $h_s/h_L=1.5$ and $r=1/4$, although the time-averaged ratio is 2. As an illustration of a mild drift, let both speeds follow $e^{-E/k_BT}$, with assumed activation energies of 1.0 eV for long edges and 1.1 eV for short edges. Let the temperature fall linearly from 1050 K to 1030 K. During the run the speed ratio changes by the factor

$$\exp\!\left[-\frac{0.1\ \text{eV}}{k_B}\left(\frac{1}{1030\ \text{K}}-\frac{1}{1050\ \text{K}}\right)\right]=0.979 .$$

Integrating the two speeds numerically, and requiring the final distances to have the ratio 1.5, gives a speed ratio of 1.52 at the start and 1.48 at the end.

**Curved edges.** If precursor reaches the corners more easily than the middle of an edge, the edge can bow inward. Suppose the middle of each long edge lies 0.2 µm inside the straight line between its corners, while the short edges stay straight. The distances to the edge centres then have the ratio $12.99/8.46=1.535$, which is 2.4% above 1.5. A visible bow also means that one normal speed per edge is no longer an adequate description.

**Slow growth of very small islands.** The cost of creating edge slows a small island. A simple model is $v=v_\infty(1-\rho/h)$, where $v_\infty$ is the speed at large size and $\rho$ a critical size. Relative to growth at $v_\infty$, the path lost between $h=2\rho$ and $h=h_L$ is

$$\int_{2\rho}^{h_L}\left(\frac{1}{1-\rho/h}-1\right)dh
=\int_{2\rho}^{h_L}\frac{\rho\,dh}{h-\rho}
=\rho\ln\frac{h_L-\rho}{\rho}.$$

For an assumed $\rho=5$ nm this is 37 nm, or 0.4% of $h_L$. If only the long edges were slowed, the inferred ratio would be too high by that percentage. The short edges are slowed too, and on a faceted island the slowing of an edge scales inversely with its length: by equation (1), moving edge $i$ outward by $dh$ lengthens the perimeter by $2\,dh/\sqrt3$ while it adds the area $\ell_i\,dh$. With equal edge energies, $v_i=v_{\infty,i}\left(1-2\rho/(\sqrt3\,\ell_i)\right)$, which reduces to the form above for a regular hexagon. The short edges then lose more than the long ones, and for the same $\rho$ the inferred ratio comes out about 0.5% too low. In these two models the effect is below 1% for this $\rho$. It depends on the edge energies: if the long edges have 1.3 and the short edges 0.7 times the mean energy, the inferred ratio is about 1.1% too low, and with the two exchanged it is about 0.2% too high.

### Setting this beside real growth

Islands of some tens of micrometres, grown for minutes at roughly 1000 K, are within the usual range for vapour-grown MoS₂ on SiO₂, so your numbers describe a plausible case. The assumption most open to doubt is a constant speed ratio. The two kinds of zigzag edge respond differently to the supply of molybdenum and sulphur, and that supply can drift during a run. The temperature drift above moves the ratio by about 1% either way from 1.5 for the assumed 0.1 eV difference in activation energy, and by about 5% either way (1.58 to 1.42) if the difference is 0.5 eV; a strong drift in supply could move it further, and a single final outline would not reveal it. Comparing isolated islands of different sizes on the same sample helps. Under steady growth from points they should share one value of $r$, whereas a trend with size points to seeds, changing conditions, differences in local supply or, for small islands, the edge-energy slowing. With $\rho=5$ nm, equal edge energies and a large-size ratio of 1.5, that slowing alone gives $r=0.278$ at $h_L=1$ µm against $0.255$ at 8.66 µm.

For your island I would quote $v_s/v_L\approx1.5$, with an uncertainty of a few per cent if the edges are straight and the conditions were steady. This is a ratio of the speeds at which the edges moved, and it does not show that the two edge types differ in their attachment kinetics. If growth is limited by diffusion on the substrate, the short edges sit at the exposed tips: for an isolated island of this outline with identical, perfectly absorbing edges, the steady flux per unit length is about 1.57 times larger on the short edges than on the long ones. The outline also does not tell you which edge type ends in molybdenum and which in sulphur. That needs a separate determination of the crystal orientation and edge structure.

Numerical values quoted here were computed with a short program.
